# Why a Heavy Phosphorus Emitter Deepens a Buried Boron Base: verification in Python

```python
# RESULT UNDER TEST: neutral phosphorus-interstitial pairs entering silicon raise the
# self-interstitial supersaturation S below the emitter to 1 + a0, where
# a0 = D_P*nu*C_P/(D_I*C_I_eq) at the surface and nu = n/n_i.
# Buried boron then diffuses S times faster: it broadens, its centre stays.
# The kinetic model follows substitutional P, PI pairs, free I,
# substitutional B and BI pairs. It uses no enhanced-diffusivity formula.
# Lengths are in cm, times in s and concentrations in cm^-3.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import erfc, expit

# Rough typical values for silicon near 1273 K, rounded
T = 1273.0
n_i = 1e19
D_P = 1.5e-14          # intrinsic phosphorus diffusivity
D_B = 1.5e-14          # intrinsic boron diffusivity
D_I = 3e-8             # free interstitial diffusivity
C_I_eq = 1e14          # equilibrium interstitial concentration
D_pair = 1e-9          # diffusivity of a mobile pair
hop = 2e-7             # intrinsic pair migration length
time_end = 300.0
C_heavy, C_light = 2e20, 5e19
B_peak, B_centre, B_sigma = 5e17, 8e-5, 5e-6
collector = 1e16
capacity = D_I * C_I_eq
uniform_depth = 1.8e-4


def carrier_ratio(net_donors):
    u = net_donors / n_i
    return 0.5 * (u + np.sqrt(u * u + 4.0))


def pair_strength(C_surface):
    return D_P * carrier_ratio(C_surface) * C_surface / capacity


def boron_moments(x, width, boron):
    m = x < uniform_depth
    weight = boron[m] * width[m]
    mean = np.sum(weight * x[m]) / np.sum(weight)
    var = np.sum(weight * (x[m] - mean)**2) / np.sum(weight)
    return mean, var


def simulate(C_surface, carries_I=1.0, h=1e-6, sink_length=0.0, kappa=0.0):
    """sink_length = D_I / surface recombination velocity; kappa = intrinsic
    ratio of negative to neutral interstitial transport."""
    widths = [h] * int(round(uniform_depth / h))
    while sum(widths) < 4e-2:
        widths.append(widths[-1] * 1.15)
    width = np.array(widths)
    x = np.cumsum(width) - width / 2
    gap = np.diff(x)
    nu_surface = carrier_ratio(C_surface)

    def surface_S(S_first):
        return (S_first * sink_length + x[0]) / (sink_length + x[0])

    def diffusion(c, left, face_weight=1.0):
        grad = np.zeros(len(x) + 1)
        grad[0] = (c[0] - left) / x[0]
        grad[1:-1] = np.diff(c) / gap
        return np.diff(grad * face_weight) / width

    def rates(t, y):
        P, PI, I, B, BI = y.reshape(-1, 5).T
        nu = carrier_ratio(P - B)
        S = I / C_I_eq
        S0 = surface_S(S[0])
        make_PI = (D_P * P * S - D_pair * PI / nu) / hop**2
        make_BI = (D_B * B * S - D_pair * BI * nu) / hop**2
        PI0 = D_P * nu_surface * C_surface * S0 / D_pair
        face = 1.0
        if kappa > 0:
            w = (1 + kappa * nu) / (1 + kappa)
            w0 = (1 + kappa * nu_surface) / (1 + kappa)
            face = np.concatenate(([0.5 * (w0 + w[0])],
                                   0.5 * (w[1:] + w[:-1]), [w[-1]]))
        out = np.empty((len(x), 5))
        out[:, 0] = -make_PI
        out[:, 1] = make_PI + D_pair * diffusion(PI, PI0)
        out[:, 2] = (D_I * diffusion(I, S0 * C_I_eq, face)
                     - carries_I * make_PI - make_BI)
        out[:, 3] = -make_BI
        out[:, 4] = make_BI + D_pair * diffusion(BI, BI[0])
        return out.ravel()

    start = np.zeros((len(x), 5))
    start[:, 2] = C_I_eq
    start[:, 3] = B_peak * np.exp(-(x - B_centre)**2 / (2 * B_sigma**2))
    tolerance = np.tile([1e12, 1e8, 1e8, 1e10, 1e6], len(x))
    sol = solve_ivp(rates, (0, time_end), start.ravel(), method="LSODA",
                    t_eval=[time_end], rtol=1e-6, atol=tolerance,
                    lband=9, uband=9)
    assert sol.success
    P, PI, I, B, BI = sol.y[:, -1].reshape(-1, 5).T
    S = I / C_I_eq
    S0 = surface_S(S[0])
    mean0, var0 = boron_moments(x, width, start[:, 3])
    mean, var = boron_moments(x, width, B + BI)
    k = np.where((B > collector) & (x < uniform_depth))[0][-1]
    part = np.log(B[k] / collector) / np.log(B[k] / B[k + 1])
    PI0 = D_pair**-1 * D_P * nu_surface * C_surface * S0
    return dict(x=x, P=P, B=B, S=S, S0=S0, PI=PI,
                S_base=np.interp(B_centre, x, S),
                shift=mean - mean0, var0=var0, var=var,
                edge=x[k] + part * (x[k + 1] - x[k]),
                flux_in=D_pair * (PI0 - PI[0]) / x[0],
                flux_back=D_I * (I[0] - S0 * C_I_eq) / x[0])


def leak_factor(t):
    return erfc(B_centre / np.sqrt(4 * D_I * t))


heavy = simulate(C_heavy)
coarse = simulate(C_heavy, h=2e-6)
light = simulate(C_light)
bare = simulate(0.0)
no_carry = simulate(C_heavy, carries_I=0.0)
poor_sink = simulate(C_heavy, sink_length=1e-7)
kappa = 0.1
charged = simulate(C_heavy, kappa=kappa)

# Supersaturation at the base, heavy and lighter emitters
a_heavy, a_light = pair_strength(C_heavy), pair_strength(C_light)
S_heavy = 1 + a_heavy * leak_factor(time_end)
S_light = 1 + a_light * leak_factor(time_end)
assert abs(heavy["S_base"] / S_heavy - 1) < 0.02
assert abs(light["S_base"] / S_light - 1) < 0.02

# Whole depth profile; tolerance covers leakage and finite reaction rates
near = heavy["x"] < B_centre
a_x = D_P * carrier_ratio(heavy["P"] - heavy["B"]) * heavy["P"] / capacity
profile_error = np.max(np.abs(
    heavy["S"][near] * (1 + a_x[near]) / (1 + a_heavy) - 1))
assert profile_error < 0.04

# Injected interstitials nearly all return to the surface
return_share = heavy["flux_back"] / heavy["flux_in"]
assert abs(return_share - 1) < 0.02

# Boron broadening follows S; its centre does not move
dose_of_S = quad(lambda t: 1 + a_heavy * leak_factor(t), 0, time_end)[0]
var_predicted = heavy["var0"] + 2 * D_B * dose_of_S
growth = heavy["var"] - heavy["var0"]
assert abs(growth / (2 * D_B * dose_of_S) - 1) < 0.05
assert abs(heavy["shift"]) < 3e-7
assert heavy["edge"] - bare["edge"] > 1e-5

# Controls: ordinary diffusion without injected interstitials
for control in (bare, no_carry):
    expected = control["var0"] + 2 * D_B * time_end
    assert abs(control["var"] / expected - 1) < 0.02
assert abs(no_carry["edge"] - bare["edge"]) < 2e-7

# Mesh convergence
mesh_S = coarse["S_base"] - heavy["S_base"]
mesh_edge = coarse["edge"] - heavy["edge"]
assert abs(mesh_S / heavy["S_base"]) < 0.01 and abs(mesh_edge) < 5e-7

# Imperfect surface sink multiplies the deep supersaturation
assert poor_sink["S0"] > 1
assert abs(poor_sink["S_base"] / (poor_sink["S0"] * (1 + a_heavy)) - 1) < 0.05

# Negative interstitials help the return flow through the emitter
nu0 = carrier_ratio(C_heavy)
b = D_P * n_i / capacity


def charged_integrand(nu):
    w = (1 + kappa * nu) / (1 + kappa)
    return 2 * b * nu / (w + b * (nu**2 - 1))


S_charged = np.exp(quad(charged_integrand, 1, nu0)[0])
assert abs(charged["S_base"] / S_charged - 1) < 0.04

# Estimates of other neglected effects. Vacancies are taken as neutral here;
# negative ones would lower S further in the n-type emitter.
v = 1.0                # neutral vacancy / interstitial equilibrium transport ratio
S_vacancy = brentq(lambda s: s - 1 + v * (1 - 1 / s) - a_heavy, 1, 1 + a_heavy)
mass = 1.1 * const.m_e  # rough density-of-states mass
N_c = 2 * (2 * np.pi * mass * const.k * T / const.h**2)**1.5 * 1e-6


def fermi_half(eta):
    # substitution energy = q^2 removes the square-root endpoint
    return 4 / np.sqrt(np.pi) * quad(
        lambda q: q * q * expit(eta - q * q), 0, 8)[0]


eta = brentq(lambda e: fermi_half(e) - C_heavy / N_c, -5, 5)
activity = np.exp(eta) * N_c / C_heavy
f_I = 0.95             # rough interstitial share of boron diffusion
boron_gain = f_I * (1 + a_heavy) + (1 - f_I) / (1 + a_heavy)
boron_load = D_B * B_peak / capacity
junction = heavy["x"][np.argmax(heavy["B"] > heavy["P"])]
nm = 1e7

print(f"temperature: {T:.0f} K; time: {time_end:.0f} s")
print(f"intrinsic carrier density n_i: {n_i:.1e} cm^-3")
print(f"intrinsic D_P, D_B: {D_P:.2e}, {D_B:.2e} cm^2/s")
print(f"interstitial D_I: {D_I:.1e} cm^2/s; C_I*: {C_I_eq:.1e} cm^-3")
print(f"D_I C_I*: {capacity:.2e} cm^-1 s^-1")
print(f"pair diffusivity: {D_pair:.1e} cm^2/s; hop: {hop*nm:.1f} nm")
print(f"heavy, light surface P: {C_heavy:.1e}, {C_light:.1e} cm^-3")
print(f"boron peak: {B_peak:.1e} cm^-3; centre: {B_centre*nm:.0f} nm")
print(f"collector doping: {collector:.1e} cm^-3")
print(f"surface n/n_i, heavy: {nu0:.2f}")
print(f"a0 heavy, light: {a_heavy:.2f}, {a_light:.2f}")
print(f"1+a0 heavy, light: {1+a_heavy:.2f}, {1+a_light:.2f}")
print(f"S at base, heavy: kinetic {heavy['S_base']:.2f}, "
      f"formula with leak {S_heavy:.2f}")
print(f"S at base, light: kinetic {light['S_base']:.3f}, "
      f"formula with leak {S_light:.3f}")
print(f"largest error of S(x) formula: {100*profile_error:.2f} %")
print(f"pair flux in at surface: {heavy['flux_in']:.2e} cm^-2 s^-1")
print(f"free I flux back / pair flux in: {return_share:.4f}")
print(f"emitter-base crossing depth: {junction*nm:.0f} nm (10 nm mesh)")
print(f"initial boron std dev: {np.sqrt(heavy['var0'])*nm:.1f} nm")
print(f"final std dev, no emitter: {np.sqrt(bare['var'])*nm:.1f} nm")
print(f"final std dev, emitter: {np.sqrt(heavy['var'])*nm:.1f} nm")
print(f"predicted std dev, emitter: {np.sqrt(var_predicted)*nm:.1f} nm")
print(f"boron centre shift, emitter: {heavy['shift']*nm:.3f} nm")
print(f"deep edge, no emitter: {bare['edge']*nm:.1f} nm")
print(f"deep edge, P carries no I: {no_carry['edge']*nm:.1f} nm")
print(f"deep edge, emitter: {heavy['edge']*nm:.1f} nm")
print(f"edge advance due to emitter: "
      f"{(heavy['edge']-bare['edge'])*nm:.1f} nm")
print(f"mesh 10 to 20 nm: S shift {mesh_S:.4f}, "
      f"edge shift {mesh_edge*nm:.2f} nm")
print(f"sink length 1 nm: surface S0 {poor_sink['S0']:.3f}, "
      f"base S {poor_sink['S_base']:.2f}")
print(f"negative I, kappa {kappa:.1f}: kinetic S {charged['S_base']:.2f}, "
      f"formula {S_charged:.2f}")
print(f"neutral vacancy transport ratio {v:.1f}: S estimate {S_vacancy:.2f}")
print(f"N_c: {N_c:.2e} cm^-3; degeneracy factor on a0: {activity:.3f}")
print(f"S estimate with degeneracy: {1+activity*a_heavy:.1f}")
print(f"boron gain at interstitial share {f_I:.2f}: {boron_gain:.2f}")
print(f"boron pair load D_B C_B/(D_I C_I*): {boron_load:.4f}")
print("done: every assertion held")
```

Output:

```
temperature: 1273 K; time: 300 s
intrinsic carrier density n_i: 1.0e+19 cm^-3
intrinsic D_P, D_B: 1.50e-14, 1.50e-14 cm^2/s
interstitial D_I: 3.0e-08 cm^2/s; C_I*: 1.0e+14 cm^-3
D_I C_I*: 3.00e+06 cm^-1 s^-1
pair diffusivity: 1.0e-09 cm^2/s; hop: 2.0 nm
heavy, light surface P: 2.0e+20, 5.0e+19 cm^-3
boron peak: 5.0e+17 cm^-3; centre: 800 nm
collector doping: 1.0e+16 cm^-3
surface n/n_i, heavy: 20.05
a0 heavy, light: 20.05, 1.30
1+a0 heavy, light: 21.05, 2.30
S at base, heavy: kinetic 20.72, formula with leak 20.75
S at base, light: kinetic 2.274, formula with leak 2.279
largest error of S(x) formula: 1.56 %
pair flux in at surface: 2.66e+12 cm^-2 s^-1
free I flux back / pair flux in: 0.9952
emitter-base crossing depth: 575 nm (10 nm mesh)
initial boron std dev: 50.0 nm
final std dev, no emitter: 58.4 nm
final std dev, emitter: 145.0 nm
predicted std dev, emitter: 144.6 nm
boron centre shift, emitter: -0.000 nm
deep edge, no emitter: 960.0 nm
deep edge, P carries no I: 960.0 nm
deep edge, emitter: 1145.6 nm
edge advance due to emitter: 185.6 nm
mesh 10 to 20 nm: S shift 0.0000, edge shift -0.04 nm
sink length 1 nm: surface S0 1.088, base S 22.57
negative I, kappa 0.1: kinetic S 14.71, formula 14.94
neutral vacancy transport ratio 1.0: S estimate 20.10
N_c: 2.53e+20 cm^-3; degeneracy factor on a0: 1.318
S estimate with degeneracy: 27.4
boron gain at interstitial share 0.95: 20.00
boron pair load D_B C_B/(D_I C_I*): 0.0025
done: every assertion held
```
